# Silica loss as Si(OH)₄ through a laminar boundary layer: test program

```python
"""
Loss of silica as Si(OH)4 through a laminar boundary layer on a flat plate.
Result under test (plate average, mol/m2/s):
    J = 2 g(Sc) (D0 K / R T) sqrt(M / (eta R T L)) v^(1/2) p_w^2 P^(-1/2)
v gas speed, P total pressure, p_w steam partial pressure, L plate length,
D0 diffusivity of Si(OH)4 at 1 bar, K equilibrium constant (1 bar standard),
M mean molar mass, eta viscosity, Sc = eta/(rho D), g = wall slope of the
similarity concentration profile. SI units unless a label says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy.constants import R, k as k_B, N_A
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

# Example inputs; material data are rough typical values.
T = 1500.0
P = 10.0e5
p_w = 1.0e5
v = 20.0
L = 0.05
P0 = 1.0e5
eta = 5.5e-5
d = 0.36e-9
dH, dS = 55.0e3, -67.0
dH_mono, dS_mono = 300.0e3, 60.0   # SiO2 + H2O = SiO(OH)2, very rough
M_dry, M_steam, M_tracer, M_silica = 0.029, 0.018, 0.0961, 0.0601
rho_silica = 2200.0


def equilibrium_constant(temp, enthalpy=dH, entropy=dS):
    return np.exp(-enthalpy / (R * temp) + entropy / R)


def diffusivity(kT, n, diameter, x_steam, m_tracer, m_dry, m_steam):
    """Tracer diffusivity from the drag of a two-component hard-sphere gas."""
    drag = 0.0
    for x, m in ((1 - x_steam, m_dry), (x_steam, m_steam)):
        mu = m * m_tracer / (m + m_tracer)
        drag += x * 8 / 3 * n * diameter**2 * np.sqrt(2 * np.pi * mu * kT)
    return kT / drag


def blasius(Sc):
    """Return f''(0) and g(Sc), using the scale freedom of the Blasius ODE."""
    def rhs(z, y):
        F, slope, I, total = y
        return [slope, np.exp(-I), F / 2, np.exp(-Sc * I)]
    end = solve_ivp(rhs, (0, 16), [0, 0, 0, 0], rtol=1e-10, atol=1e-12).y[:, -1]
    scale = end[1] ** -0.5
    return scale**3, scale / end[3]


def gas_properties(pressure, x_steam):
    M = (1 - x_steam) * M_dry + x_steam * M_steam
    rho = pressure * M / (R * T)
    D = diffusivity(k_B * T, pressure / (k_B * T), d, x_steam,
                    M_tracer / N_A, M_dry / N_A, M_steam / N_A)
    return M, rho, D, eta / rho


def mean_loss(speed, pressure, steam, x_transport=None):
    """Plate-average flux; x_transport freezes the transport composition."""
    x = steam / pressure if x_transport is None else x_transport
    M, rho, D, nu = gas_properties(pressure, x)
    c_wall = equilibrium_constant(T) * steam**2 / P0 / (R * T)
    g = blasius(nu / D)[1]
    return 2 * g * D * c_wall / L * np.sqrt(speed * L / nu)


# Test 1: equilibrium pressure by direct minimization of the Gibbs energy.
mp.mp.dps = 30


def gibbs_pressure(x_steam):
    """Si(OH)4 pressure in one mole of gas over excess silica at pressure P."""
    g_product = -mp.log(mp.mpf(float(equilibrium_constant(T))))
    ratio = mp.mpf(P) / mp.mpf(P0)
    xs = mp.mpf(x_steam)

    def G(extent):
        dry, steam = 1 - xs, xs - 2 * extent
        total = dry + steam + extent
        return (dry * mp.log(ratio * dry / total)
                + steam * mp.log(ratio * steam / total)
                + extent * (g_product + mp.log(ratio * extent / total)))
    root = mp.findroot(lambda s: mp.diff(G, mp.exp(s)), (mp.mpf(-15), mp.mpf(-13)))
    extent = mp.exp(root)
    return float(P * extent / (1 - extent))


x0 = p_w / P
K = equilibrium_constant(T)
p_si = K * p_w**2 / P0
p_si_gibbs = gibbs_pressure(x0)
steam_order = np.log2(gibbs_pressure(2 * x0) / p_si_gibbs)
assert abs(p_si_gibbs / p_si - 1) < 1e-4      # steam depletion is about 1e-5
assert abs(steam_order - 2) < 1e-4


# Test 2: diffusivity by following tracers through hard-sphere collisions.
def simulated_diffusivity(x_steam, seed):
    """Units: kT = 1, mass in g/mol, n*pi*d^2 = 1; null-collision sampling."""
    rng = np.random.default_rng(seed)
    count, start, stop = 15000, 80, 500
    mt, md, ms = 1e3 * M_tracer, 1e3 * M_dry, 1e3 * M_steam
    g_max = 5.5 * np.sqrt(1 / ms + 1 / mt)
    vel = rng.normal(size=(count, 3)) / np.sqrt(mt)
    pos = np.zeros((count, 3))
    for step in range(1, stop + 1):
        pos += vel * rng.exponential(1 / g_max, size=(count, 1))
        m = np.where(rng.random((count, 1)) < x_steam, ms, md)
        partner = rng.normal(size=(count, 3)) / np.sqrt(m)
        g = np.linalg.norm(vel - partner, axis=1)[:, None]
        direction = rng.normal(size=(count, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        after = (mt * vel + m * partner + m * g * direction) / (mt + m)
        vel = np.where(rng.random((count, 1)) < g / g_max, after, vel)
        if step == start:
            early = np.mean(np.sum(pos**2, axis=1))
    late = np.mean(np.sum(pos**2, axis=1))
    return (late - early) * g_max / (6 * (stop - start))


mc_ratio = []
for x_test, seed in ((0.0, 1), (0.5, 2)):
    theory = diffusivity(1.0, 1 / np.pi, 1.0, x_test,
                         1e3 * M_tracer, 1e3 * M_dry, 1e3 * M_steam)
    mc_ratio.append(simulated_diffusivity(x_test, seed) / theory)
# Sampling noise near 1 % plus the drifting-Maxwellian approximation.
assert all(abs(r - 1) < 0.04 for r in mc_ratio)

# Test 3: the cube-root approximation to g(Sc).
a_wall = blasius(1.0)[0]
cube_errors = [a_wall * s ** (1 / 3) / blasius(s)[1] - 1
               for s in (0.6, 1.0, 1.5, 3.0, 10.0)]
assert max(abs(e) for e in cube_errors) < 0.03


# Test 4: march the boundary-layer equations in x and y, without similarity.
def marched_loss(speed, pressure):
    """Mean flux from the Si(OH)4 carried past the trailing edge."""
    M, rho, D, nu = gas_properties(pressure, x0)
    cells, steps = 1000, 300
    dy = 4.0e-3 / cells
    u = np.full(cells + 1, speed)
    u[0] = 0.0
    w = np.zeros(cells + 1)
    c = np.zeros(cells + 1)
    c[0] = 1.0

    def implicit(old, u_now, w_now, coefficient, dx, wall, outer):
        band = np.zeros((3, cells + 1))
        diffusion = coefficient / dy**2
        band[1, 0] = band[1, -1] = 1.0
        band[1, 1:-1] = u_now[1:-1] / dx + 2 * diffusion
        band[0, 2:] = w_now[1:-1] / (2 * dy) - diffusion
        band[2, :-2] = -w_now[1:-1] / (2 * dy) - diffusion
        right = u_now * old / dx
        right[0], right[-1] = wall, outer
        return solve_banded((1, 1), band, right)

    for i in range(steps):
        dx = L * ((i + 1) ** 2 - i**2) / steps**2
        u_old = u.copy()
        for _ in range(6):
            u = implicit(u_old, u, w, nu, dx, 0.0, speed)
            change = (u - u_old) / dx
            w = np.zeros(cells + 1)
            w[1:] = -np.cumsum((change[1:] + change[:-1]) * dy / 2)
        c = implicit(c, u, w, D, dx, 1.0, 0.0)
    carried = np.sum(u * c) * dy
    return carried * p_si / (R * T) / L


J = mean_loss(v, P, p_w)
J_march = marched_loss(v, P)
v_order = np.log2(marched_loss(2 * v, P) / J_march)
P_order = np.log2(marched_loss(v, 2 * P) / J_march)
assert abs(J_march / J - 1) < 0.02            # first-order marching scheme
assert abs(v_order - 0.5) < 0.01
assert abs(P_order + 0.5) < 0.01

# Test 5: the collected formula against the step-by-step evaluation.
M, rho, D, nu = gas_properties(P, x0)
Sc, Re = nu / D, v * L / nu
g_wall = blasius(Sc)[1]
D0 = gas_properties(P0, x0)[2]
J_collected = (2 * g_wall * D0 * K / (R * T) * np.sqrt(M / (eta * R * T * L))
               * v**0.5 * p_w**2 * P**-0.5)
assert abs(J_collected / J - 1) < 1e-8
assert Re < 5e5

# Sizes of neglected effects.
h = 0.02
up, down = np.exp(h), np.exp(-h)
steam_slope = np.log(mean_loss(v, P, p_w * up) / mean_loss(v, P, p_w * down)) / (2 * h)
total_slope = np.log(mean_loss(v, P * up, p_w) / mean_loss(v, P * down, p_w)) / (2 * h)


def mono_fraction(enthalpy):
    p_mono = equilibrium_constant(T, enthalpy, dS_mono) * p_w
    return p_mono / (p_mono + p_si)


share = mono_fraction(dH_mono)
share_high = mono_fraction(dH_mono - 30e3)
c_wall = p_si / (R * T)
transfer = J / c_wall
thermal_speed = np.sqrt(8 * R * T / (np.pi * M_tracer))
sticking = 9 * transfer * 4 / thermal_speed
wall_factor = equilibrium_constant(T + 25) / K
v_transition = 5e5 * nu / L
mach = v / np.sqrt(1.3 * R * T / M)
covolume = 2 * np.pi * d**3 / 3 * P / (k_B * T)
recession = J * M_silica / rho_silica * 1e6 * 3600
mass_loss = J * M_silica * 1e6 / 1e4 * 3600

print(f"Temperature: {T:.0f} K; plate length: {100*L:.1f} cm")
print(f"Total pressure: {P/1e5:.1f} bar; steam: {p_w/1e5:.1f} bar")
print(f"Gas speed: {v:.1f} m/s; viscosity (rough): {eta:.2e} Pa s")
print(f"Reaction enthalpy (rough): {dH/1e3:.0f} kJ/mol")
print(f"Reaction entropy (rough): {dS:.0f} J/mol/K")
print(f"Collision diameter (rough): {d*1e9:.2f} nm")
print(f"Molar masses dry gas, steam: {M_dry*1e3:.1f}, {M_steam*1e3:.1f} g/mol")
print(f"Molar masses Si(OH)4, SiO2: {M_tracer*1e3:.1f}, {M_silica*1e3:.1f} g/mol")
print(f"Silica density (rough): {rho_silica/1e3:.2f} g/cm3")
print(f"Equilibrium constant K: {K:.3e}")
print(f"Si(OH)4 wall pressure, formula: {p_si:.4f} Pa")
print(f"Si(OH)4 wall pressure, Gibbs minimum: {p_si_gibbs:.4f} Pa")
print(f"Steam order from Gibbs minimum: {steam_order:.5f}")
print(f"Wall concentration: {c_wall:.3e} mol/m3")
print(f"Mean molar mass: {M*1e3:.2f} g/mol; gas density: {rho:.3f} kg/m3")
print(f"Diffusivity at 1 bar: {D0*1e4:.3f} cm2/s")
print(f"Diffusivity at total pressure: {D*1e4:.4f} cm2/s")
print(f"Simulated/formula D, dry gas: {mc_ratio[0]:.3f}")
print(f"Simulated/formula D, half steam: {mc_ratio[1]:.3f}")
print(f"Kinematic viscosity: {nu*1e4:.4f} cm2/s")
print(f"Reynolds number: {Re:.3e}; Schmidt number: {Sc:.3f}")
print(f"Blasius wall slope f''(0): {a_wall:.5f}")
print(f"Concentration wall slope g(Sc): {g_wall:.5f}")
print(f"Cube-root rule, largest error Sc 0.6-10: {100*max(map(abs, cube_errors)):.2f} %")
print(f"Mass-transfer coefficient: {transfer*100:.3f} cm/s")
print(f"Mean flux, formula: {J:.4e} mol/m2/s")
print(f"Mean flux, marched equations: {J_march:.4e} mol/m2/s")
print(f"Marched order in speed: {v_order:.4f}")
print(f"Marched order in total pressure: {P_order:.4f}")
print(f"Silica mass loss: {mass_loss:.4f} mg/cm2/h")
print(f"Silica recession: {recession:.4f} um/h")
print("Flux ratios below hold gas transport composition fixed:")
print(f"  speed doubled: {mean_loss(2*v, P, p_w, x0)/J:.4f}")
print(f"  steam pressure doubled: {mean_loss(v, P, 2*p_w, x0)/J:.4f}")
print(f"  total doubled, steam pressure fixed: {mean_loss(v, 2*P, p_w, x0)/J:.4f}")
print(f"  total doubled, steam fraction fixed: {mean_loss(v, 2*P, 2*p_w, x0)/J:.4f}")
print(f"Steam order with variable D and density: {steam_slope:.4f}")
print(f"Total-pressure order with variable D and density: {total_slope:.4f}")
print(f"SiO(OH)2 enthalpy (very rough): {dH_mono/1e3:.0f} kJ/mol")
print(f"SiO(OH)2 entropy (very rough): {dS_mono:.0f} J/mol/K")
print(f"SiO(OH)2 share of Si vapour: {100*share:.2f} %; steam order: {2-share:.3f}")
print(f"Same, enthalpy 30 kJ/mol lower: {100*share_high:.1f} %; order: {2-share_high:.3f}")
print(f"Sticking coefficient that cuts loss by 10 %: {sticking:.2e}")
print(f"Si(OH)4 wall mole fraction (blowing): {p_si/P:.2e}")
print(f"Flux share from leading edge, Re_x < 100: {100*np.sqrt(100/Re):.2f} %")
print(f"Loss-pressure factor for wall 25 K hotter: {wall_factor:.3f}")
print(f"Mach number (heat-capacity ratio 1.3): {mach:.4f}")
print(f"Gas non-ideality, covolume fraction: {100*covolume:.3f} %")
print(f"Speed at Re = 5e5 (rough transition): {v_transition:.0f} m/s")
print("every check passed")
```

Running it gives:

```
Temperature: 1500 K; plate length: 5.0 cm
Total pressure: 10.0 bar; steam: 1.0 bar
Gas speed: 20.0 m/s; viscosity (rough): 5.50e-05 Pa s
Reaction enthalpy (rough): 55 kJ/mol
Reaction entropy (rough): -67 J/mol/K
Collision diameter (rough): 0.36 nm
Molar masses dry gas, steam: 29.0, 18.0 g/mol
Molar masses Si(OH)4, SiO2: 96.1, 60.1 g/mol
Silica density (rough): 2.20 g/cm3
Equilibrium constant K: 3.847e-06
Si(OH)4 wall pressure, formula: 0.3847 Pa
Si(OH)4 wall pressure, Gibbs minimum: 0.3847 Pa
Steam order from Gibbs minimum: 1.99998
Wall concentration: 3.085e-05 mol/m3
Mean molar mass: 27.90 g/mol; gas density: 2.237 kg/m3
Diffusivity at 1 bar: 1.821 cm2/s
Diffusivity at total pressure: 0.1821 cm2/s
Simulated/formula D, dry gas: 0.993
Simulated/formula D, half steam: 0.988
Kinematic viscosity: 0.2459 cm2/s
Reynolds number: 4.067e+04; Schmidt number: 1.350
Blasius wall slope f''(0): 0.33206
Concentration wall slope g(Sc): 0.36878
Cube-root rule, largest error Sc 0.6-10: 1.75 %
Mass-transfer coefficient: 5.416 cm/s
Mean flux, formula: 1.6706e-06 mol/m2/s
Mean flux, marched equations: 1.6798e-06 mol/m2/s
Marched order in speed: 0.5001
Marched order in total pressure: -0.4999
Silica mass loss: 0.0361 mg/cm2/h
Silica recession: 0.1643 um/h
Flux ratios below hold gas transport composition fixed:
  speed doubled: 1.4142
  steam pressure doubled: 4.0000
  total doubled, steam pressure fixed: 0.7071
  total doubled, steam fraction fixed: 2.8284
Steam order with variable D and density: 2.0056
Total-pressure order with variable D and density: -0.5056
SiO(OH)2 enthalpy (very rough): 300 kJ/mol
SiO(OH)2 entropy (very rough): 60 J/mol/K
SiO(OH)2 share of Si vapour: 1.25 %; steam order: 1.988
Same, enthalpy 30 kJ/mol lower: 12.3 %; order: 1.877
Sticking coefficient that cuts loss by 10 %: 3.39e-03
Si(OH)4 wall mole fraction (blowing): 3.85e-07
Flux share from leading edge, Re_x < 100: 4.96 %
Loss-pressure factor for wall 25 K hotter: 1.075
Mach number (heat-capacity ratio 1.3): 0.0262
Gas non-ideality, covolume fraction: 0.472 %
Speed at Re = 5e5 (rough transition): 246 m/s
every check passed
```
